# Uncorrelated Terrace-Width Fluctuations of a Stable Step Train with Independent Noise: test program

```python
"""
Result under test: a train of steps obeying
    dx_n/dt = F*((1+b)*w_n + (1-b)*w_(n-1))/2 + noise_n,  w_n = x_(n+1) - x_n,
with independent white noise <noise noise> = 2*D*delta(t-t') on each step, has
for b > 0 a stationary state with uncorrelated terrace widths of variance 2D/(bF).
F: deposition flux (layers/s); b: attachment asymmetry (b > 0: atoms prefer the
ascending step); D: step diffusivity (nm^2/s); l: mean terrace width (nm).
On a ring of N terraces the fixed total width multiplies the variance by 1 - 1/N.
The example uses rough typical values for copper surfaces vicinal to (001).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, null_space, solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.special import iv, ive


# ---------- linear train on a ring, built from the step velocity law ----------
def ring(n, b, flux):
    """Return drift matrix of the widths, difference matrix, backward shift."""
    one = np.eye(n)
    behind = np.roll(one, -1, axis=1)       # (behind @ w)[n] = w[n-1]
    ahead = np.roll(one, 1, axis=1)         # (ahead @ v)[n] = v[n+1]
    velocity = flux * ((1 + b) * one + (1 - b) * behind) / 2
    difference = ahead - one
    return difference @ velocity, difference, behind


def stationary_covariance(drift, noise):
    """Solve the Lyapunov equation in the space of fixed total width."""
    basis = null_space(np.ones((1, len(drift))))
    reduced = solve_continuous_lyapunov(basis.T @ drift @ basis,
                                        -basis.T @ noise @ basis)
    return basis @ reduced @ basis.T


def covariance_at(drift, noise, time):
    """Covariance at a given time after a perfectly uniform start."""
    n = len(drift)
    block = np.block([[-drift, noise], [np.zeros((n, n)), drift.T]])
    result = expm(block * time)
    return result[n:, n:].T @ result[:n, n:]


ring_size, test_flux, test_D = 24, 0.7, 0.3
worst_white = 0.0
for test_b in (0.05, 0.3, 1.0):
    drift, diff, behind = ring(ring_size, test_b, test_flux)
    modes = 2 * np.pi * np.arange(ring_size) / ring_size
    expected_rates = np.sort(-test_b * test_flux * (1 - np.cos(modes)))
    assert np.allclose(np.sort(np.linalg.eigvals(drift).real),
                       expected_rates, atol=1e-6)
    cov = stationary_covariance(drift, 2 * test_D * diff @ diff.T)
    scale = 2 * test_D / (test_b * test_flux)
    target = scale * (np.eye(ring_size) - 1 / ring_size)
    worst_white = max(worst_white, np.abs(cov - target).max() / scale)
    # noise that moves atoms from one step to the next: not white in k
    swap = diff @ (behind - np.eye(ring_size))
    cov_swap = stationary_covariance(drift, 2 * test_D * swap @ swap.T)
    assert np.isclose(cov_swap[0, 0], 4 * test_D / (test_b * test_flux))
    assert np.isclose(cov_swap[0, 1] / cov_swap[0, 0], -0.5)
    assert abs(cov_swap[0, 2]) < 1e-8 * cov_swap[0, 0]
assert worst_white < 1e-8

# ---------- growth of the variance in time, for each sign of b ----------
test_time = 10.0
variance_in_time = {}
for test_b in (0.3, 0.0, -0.3):
    drift, diff, behind = ring(40, test_b, test_flux)
    cov = covariance_at(drift, 2 * test_D * diff @ diff.T, test_time)
    variance_in_time[test_b] = cov[0, 0]
    if test_b == 0:
        same, neighbour = 4 * test_D * test_time, -2 * test_D * test_time
    else:
        z = 2 * test_b * test_flux * test_time
        scale = 2 * test_D / (test_b * test_flux)
        same = scale * (1 - np.exp(-z) * iv(0, z))
        neighbour = -scale * np.exp(-z) * iv(1, z)
    assert np.isclose(cov[0, 0], same, rtol=1e-6)
    assert np.isclose(cov[0, 1], neighbour, rtol=1e-6)

# ---------- example: rough values for vicinal Cu(001) ----------
temperature = 365.0                          # K
kT = constants.k * temperature / constants.e  # eV
spacing = 0.2556                             # nm, nearest-neighbour distance
site_area = spacing**2                       # nm^2
width = 8.5 * spacing                        # nm, mean terrace width
flux = 0.01                                  # layers/s
segment = 10.0                               # nm, length of straight step
attempt = 1e12                               # 1/s
hop_barrier, adatom_energy = 0.40, 0.55      # eV
kink_energy, edge_barrier = 0.13, 0.10       # eV
repulsion = 1e-3                             # eV nm, energy/length = repulsion/w^2

hop_rate = attempt * np.exp(-hop_barrier / kT)       # per direction
surface_D = hop_rate * site_area                     # nm^2/s
theta_eq = np.exp(-adatom_energy / kT)


def edge_length(barrier):
    return spacing * (np.exp(barrier / kT) - 1)


# Integral over landing positions, accurate for d well above the atomic spacing.
# The sum over lattice sites gives b = d*(d + spacing)/(width + d)**2: 4% more at
# 0.10 eV, but about twice as much at 0.02 eV (b = 0.019, std/l = 0.40, about 420
# layers to 90%). It puts the barrier for std = l/3 at 0.024 eV.
def asymmetry(barrier):
    d = edge_length(barrier)
    return (d / (width + d))**2


d_edge = edge_length(edge_barrier)
b_edge = asymmetry(edge_barrier)

# capture probability at the ascending step, from a lattice walk
sites = 8
slow = np.exp(-edge_barrier / kT)            # relative rate of hopping down
walk = 2 * np.eye(sites) - np.eye(sites, k=1) - np.eye(sites, k=-1)
walk[-1, -1] = 1 + slow
source = np.zeros(sites)
source[0] = 1.0
lattice_capture = np.linalg.solve(walk, source)
lattice_width = (sites + 1) * spacing
places = spacing * np.arange(1, sites + 1)
assert np.allclose(lattice_capture,
                   (lattice_width - places + d_edge) / (lattice_width + d_edge))


def capture_difference(w):
    """Capture at ascending step minus capture at descending step, per flux."""
    return quad(lambda x: 2 * (w - x + d_edge) / (w + d_edge) - 1, 0, w)[0]


h = 1e-3
numerical_b = (capture_difference(width + h) - capture_difference(width - h)) / (2 * h)
assert np.isclose(numerical_b, b_edge, rtol=1e-5)

# ---------- atom-by-atom deposition, lengths in units of the mean width ----------
rng = np.random.default_rng(12)
copies, terraces, atoms_per_terrace = 400, 8, 100
advance = 1 / atoms_per_terrace
d_scaled = d_edge / width
w = np.ones((copies, terraces))
row = np.arange(copies)
layer_events = terraces * atoms_per_terrace
variance_samples, neighbour_samples, smallest = [], [], 1.0
for event in range(60 * layer_events):
    edges = np.cumsum(w, axis=1)
    landing = rng.random(copies) * edges[:, -1]
    terrace = np.minimum((edges <= landing[:, None]).sum(axis=1), terraces - 1)
    own = w[row, terrace]
    x = landing - edges[row, terrace] + own
    descends = rng.random(copies) >= (own - x + d_scaled) / (own + d_scaled)
    step = (terrace + descends) % terraces
    w[row, step] -= advance
    w[row, step - 1] += advance
    if event >= 20 * layer_events and event % 100 == 0:
        u = w - 1
        variance_samples.append(np.mean(u**2))
        neighbour_samples.append(np.mean(u * np.roll(u, -1, axis=1)))
        smallest = min(smallest, w.min())
simulated_variance = np.mean(variance_samples)
simulated_correlation = np.mean(neighbour_samples) / simulated_variance
predicted_variance = advance / b_edge * (1 - 1 / terraces)
# tolerances cover sampling error and the weak nonlinearity of the capture law
assert smallest > 0
assert abs(simulated_variance / predicted_variance - 1) < 0.05
assert abs(simulated_correlation + 1 / (terraces - 1)) < 0.03

# ---------- stationary fluctuations of the example ----------
step_D = flux * width * site_area / (2 * segment)
variance = 2 * step_D / (b_edge * flux)
sigma = np.sqrt(variance)
z90 = brentq(lambda z: ive(0, z) - 0.1, 1, 100)
b_third = 9 * 2 * step_D / (flux * width**2)
d_third = width * np.sqrt(b_third) / (1 - np.sqrt(b_third))
barrier_third = kT * np.log(1 + d_third / spacing)
assert np.isclose(np.sqrt(2 * step_D / (asymmetry(barrier_third) * flux)), width / 3)


def exchange_share(barrier):
    """Variance from thermal exchange between steps over the main variance."""
    two_E = 2 * surface_D * theta_eq * site_area / (
        (width + edge_length(barrier)) * segment)
    return 2 * two_E / (2 * step_D)


# ---------- neglected: elastic repulsion, zigzag mode from the energy ----------
count = 8
zigzag = 1e-4 * width * (-1.0)**np.arange(count)


def energy(x):
    gaps = np.roll(x, -1) - x
    gaps[-1] += count * width
    return np.sum(repulsion / gaps**2)


positions = width * np.arange(count) + zigzag
potential = np.zeros(count)
for i in range(count):
    shifted = positions.astype(complex)
    shifted[i] += 1e-20j
    potential[i] = site_area * energy(shifted).imag / 1e-20
mobility = surface_D * theta_eq / ((width + d_edge) * kT)
motion = mobility * (np.roll(potential, 1) + np.roll(potential, -1) - 2 * potential)
repulsion_rate = -np.mean(motion / zigzag)
assert np.isclose(repulsion_rate,
                  16 * mobility * 6 * repulsion * site_area / width**4, rtol=1e-4)

# ---------- neglected: in-phase meandering, from the diffusion problem ----------
capillary = site_area * np.exp(kink_energy / kT) / (2 * spacing)  # nm, continuum stiffness; rough at wavelengths near the kink spacing (about 8 nm)
divide = width * (width / 2 + d_edge) / (width + d_edge)


def meander_rate(q, rate_in, gamma):
    """Growth rate of an in-phase wave of wavenumber q along all steps."""
    source_term = rate_in / surface_D
    curvature = theta_eq * gamma * q**2
    A = curvature - source_term * divide
    slope_end = -source_term * (width - divide)
    right = source_term - (slope_end - curvature) / d_edge
    ch, sh = np.cosh(q * width), np.sinh(q * width)
    B = (right - A * (q * sh + ch / d_edge)) / (q * ch + sh / d_edge)
    return surface_D * q * (B - A * sh - B * ch)


q_small = 0.02
drive = flux * width**2 * d_edge / (2 * (width + d_edge))
smoothing = surface_D * theta_eq * width * capillary
assert np.isclose(meander_rate(q_small, flux, 0.0), drive * q_small**2, rtol=0.01)
assert np.isclose(meander_rate(q_small, 0.0, capillary),
                  -smoothing * q_small**4, rtol=0.01)
q_cut = brentq(lambda q: meander_rate(q, flux, capillary), 0.05, 5.0)
segment_rate = meander_rate(2 * np.pi / segment, flux, capillary)
assert segment_rate < 0                      # wave of length L decays for these rough inputs;
# 0.018 eV more in hop barrier plus adatom energy reverses the sign

# ---------- neglected: nucleation and curvature of the capture law ----------
mean_theta = theta_eq + flux / surface_D * (divide * width / 2 - width**2 / 6)
meetings = 4 * hop_rate * mean_theta**2 * width * segment / site_area / flux
b_change = 2 * sigma / (width + d_edge)

# ---------- output ----------
print("TESTS")
print(f"largest relative error of ring covariance: {worst_white:.1e}")
print(f"test flux {test_flux} layers/s, test D {test_D} nm^2/s, time {test_time} s")
for key, value in variance_in_time.items():
    print(f"  variance from uniform start, b = {key:+.1f}: {value:.4g} nm^2")
print(f"deposition simulation: {copies} rings of {terraces} terraces, "
      f"{atoms_per_terrace} atoms per terrace and layer")
print(f"  simulated variance / mean width^2: {simulated_variance:.5f}")
print(f"  predicted variance / mean width^2: {predicted_variance:.5f}")
print(f"  simulated neighbour correlation: {simulated_correlation:.4f}")
print(f"  predicted neighbour correlation: {-1 / (terraces - 1):.4f}")
print("EXAMPLE INPUTS (rough values, vicinal Cu(001))")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"atomic spacing: {spacing:.4f} nm, site area: {site_area:.5f} nm^2")
print(f"terrace width l: {width:.4f} nm, segment length L: {segment:.1f} nm")
print(f"flux F: {flux:.3f} layers/s, attempt rate: {attempt:.0e} 1/s")
print(f"hop barrier: {hop_barrier:.2f} eV, adatom energy: {adatom_energy:.2f} eV")
print(f"kink energy: {kink_energy:.2f} eV, edge barrier: {edge_barrier:.2f} eV")
print(f"step repulsion coefficient: {repulsion:.0e} eV nm")
print("EXAMPLE RESULTS")
print(f"adatom diffusivity: {surface_D:.3e} nm^2/s")
print(f"equilibrium adatom coverage: {theta_eq:.3e}")
print(f"edge length d: {d_edge:.3f} nm, asymmetry b: {b_edge:.4f}")
print(f"step diffusivity D: {step_D:.3e} nm^2/s")
print(f"width variance 2D/(bF): {variance:.5f} nm^2")
print(f"standard deviation: {sigma:.4f} nm, relative to l: {sigma / width:.4f}")
print(f"value of 2bFt at 90% of stationary variance: {z90:.3f}")
print("continuum landing: edge barrier (eV), b, std (nm), std/l, layers to 90%, exchange share")
for barrier in (0.10, 0.06, 0.04, 0.02):
    b_row = asymmetry(barrier)
    s_row = np.sqrt(2 * step_D / (b_row * flux))
    print(f"  {barrier:.2f}  {b_row:.4f}  {s_row:.4f}  {s_row / width:.3f}  "
          f"{z90 / (2 * b_row):.1f}  {exchange_share(barrier):.3f}")
print(f"std = l/3 at b: {b_third:.4f}, edge barrier (continuum landing): {barrier_third:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"exchange variance / main variance: {exchange_share(edge_barrier):.3f}")
print(f"repulsion / growth damping, zigzag mode: "
      f"{repulsion_rate / (2 * b_edge * flux):.2e}")
print(f"mean-field adatom meetings per segment terrace and layer: {meetings:.2e}")
print(f"relative change of b over one std of width: {b_change:.3f}")
print(f"capillary length: {capillary:.2f} nm")
print(f"shortest unstable meander wavelength: {2 * np.pi / q_cut:.2f} nm")
print(f"meander rate at wavelength L: {segment_rate:.2e} 1/s")
print(f"growth damping scale bF: {b_edge * flux:.2e} 1/s")
print("success")
```

Output:

```
TESTS
largest relative error of ring covariance: 5.8e-15
test flux 0.7 layers/s, test D 0.3 nm^2/s, time 10.0 s
  variance from uniform start, b = +0.3: 2.281 nm^2
  variance from uniform start, b = +0.0: 12 nm^2
  variance from uniform start, b = -0.3: 2558 nm^2
deposition simulation: 400 rings of 8 terraces, 100 atoms per terrace and layer
  simulated variance / mean width^2: 0.01635
  predicted variance / mean width^2: 0.01640
  simulated neighbour correlation: -0.1405
  predicted neighbour correlation: -0.1429
EXAMPLE INPUTS (rough values, vicinal Cu(001))
temperature: 365 K, kT: 0.03145 eV
atomic spacing: 0.2556 nm, site area: 0.06533 nm^2
terrace width l: 2.1726 nm, segment length L: 10.0 nm
flux F: 0.010 layers/s, attempt rate: 1e+12 1/s
hop barrier: 0.40 eV, adatom energy: 0.55 eV
kink energy: 0.13 eV, edge barrier: 0.10 eV
step repulsion coefficient: 1e-03 eV nm
EXAMPLE RESULTS
adatom diffusivity: 1.959e+05 nm^2/s
equilibrium adatom coverage: 2.546e-08
edge length d: 5.887 nm, asymmetry b: 0.5335
step diffusivity D: 7.097e-05 nm^2/s
width variance 2D/(bF): 0.02660 nm^2
standard deviation: 0.1631 nm, relative to l: 0.0751
value of 2bFt at 90% of stationary variance: 16.172
continuum landing: edge barrier (eV), b, std (nm), std/l, layers to 90%, exchange share
  0.10  0.5335  0.1631  0.075  15.2  0.114
  0.06  0.1624  0.2957  0.136  49.8  0.252
  0.04  0.0538  0.5136  0.236  150.3  0.325
  0.02  0.0090  1.2587  0.579  902.5  0.383
std = l/3 at b: 0.0271, edge barrier (continuum landing): 0.0309 eV
NEGLECTED EFFECTS
exchange variance / main variance: 0.114
repulsion / growth damping, zigzag mode: 5.19e-04
mean-field adatom meetings per segment terrace and layer: 3.20e-03
relative change of b over one std of width: 0.040
capillary length: 7.97 nm
shortest unstable meander wavelength: 13.54 nm
meander rate at wavelength L: -3.93e-03 1/s
growth damping scale bF: 5.34e-03 1/s
success
```
